# Matthews-Blakeslee critical thickness and the branches of the Lambert W function

A crystalline film grown on a thick substrate with a slightly different lattice constant can at first be coherent: it is then strained so that its lattice planes continue those of the substrate. Beyond some thickness, a dislocation lying in the interface can lower the energy.

Let the film be uncapped, with thickness $h$ and lattice constant $a_f$, on a substrate with lattice constant $a_s$. Its coherent strain has magnitude $f=|a_f-a_s|/a_f$. Film and substrate have the same isotropic elastic constants, shear modulus $\mu$ and Poisson ratio $\nu$. A threading dislocation already runs through the film to its surface. When its upper arm glides sideways by a length $dL$, it leaves a length $dL$ of misfit dislocation in the interface. The Burgers vector has length $b$. It makes an angle $\alpha$ with the misfit line, and an angle $\lambda$ with the direction that lies in the interface perpendicular to that line. Lattice friction is neglected until part (g).

## (a) How much film energy does a misfit line release?

**Solution.** Let the in-plane strains both be $f$ and the normal strain $\varepsilon_z$; the sign of the misfit does not matter for the energy. With the Lamé constant $\Lambda=2\mu\nu/(1-2\nu)$, the free surface requires

$$\sigma_{zz}=\Lambda(2f+\varepsilon_z)+2\mu\varepsilon_z=0 .$$

Since $\Lambda+2\mu=2\mu(1-\nu)/(1-2\nu)$, this gives $\varepsilon_z=-2\nu f/(1-\nu)$. The in-plane stress is $\sigma=\Lambda(2f+\varepsilon_z)+2\mu f$. Subtracting $\sigma_{zz}=0$ from it leaves

$$\sigma=2\mu(f-\varepsilon_z)=2\mu f\,\frac{1+\nu}{1-\nu}.$$

Now place parallel misfit lines a large distance $p$ apart. They reduce the mean strain perpendicular to themselves by $b\cos\lambda/p$. The film energy per area falls by $\sigma h\,b\cos\lambda/p$, up to a term of order $1/p^2$. A unit area contains a line length $1/p$, so division by $1/p$ and the limit $p\to\infty$ give the energy released per unit length of an isolated line:

$$F_a=\sigma h b\cos\lambda=\frac{2\mu(1+\nu)}{1-\nu}\,f\,h\,b\cos\lambda .$$

An energy per length is a force. $F_a$ is the force with which the misfit stress pulls the threading arm along.

## (b) How does the energy of the line itself grow with thickness?

**Solution.** Split the Burgers vector into a screw part $b_s=b\cos\alpha$ and an edge part $b_e=b\sin\alpha$.

Around a screw dislocation the displacement $b_s$ is spread over a circumference $2\pi r$, so the shear stress is $\mu b_s/(2\pi r)$. Opening a cut from a core radius $r_0$ to an outer radius $R$ costs

$$\frac{b_s}{2}\int_{r_0}^{R}\frac{\mu b_s}{2\pi r}\,dr=\frac{\mu b_s^2}{4\pi}\ln\frac{R}{r_0}.$$

The factor $1/2$ appears because the stress grows in proportion to the displacement.

For the edge part, let $x$ lie along $b_e$, let $y$ be perpendicular to both $x$ and the line, and use the stress function $\phi=-Dy\ln r$, with $\sigma_{xx}=\partial_y^2\phi$, $\sigma_{yy}=\partial_x^2\phi$ and $\sigma_{xy}=-\partial_x\partial_y\phi$. Its Laplacian, $\nabla^2\phi=-2Dy/r^2$, is harmonic away from the core, as compatibility demands. Hooke's law in plane strain reads

$$2\mu\,\partial_xu_x=\sigma_{xx}-\nu(\sigma_{xx}+\sigma_{yy})=(1-\nu)\nabla^2\phi-\partial_x^2\phi .$$

Integration over $x$ gives $2\mu u_x=2(1-\nu)D\theta-\partial_x\phi$, where $\theta$ is the polar angle. In the same way, $2\mu u_y=-2(1-\nu)D\ln r-\partial_y\phi$. The terms in $\partial_y\theta=x/r^2$ and $\partial_x\ln r=x/r^2$ cancel in the shear strain, which leaves $\sigma_{xy}=-\partial_x\partial_y\phi$ as required. One turn around the core changes $u_x$ by $b_e$, so

$$2\mu b_e=4\pi(1-\nu)D,\qquad D=\frac{\mu b_e}{2\pi(1-\nu)} .$$

On $y=0$ the shear stress is $D/x$. The same cut argument gives the energy $\mu b_e^2\ln(R/r_0)/[4\pi(1-\nu)]$. Work done on the inner and outer circular surfaces cancels: the stress times $r$ is the same at every radius, and the displacement differs only by a rigid shift from the $\ln r$ terms, which does no work because the net force on each circle is zero.

The screw and edge fields involve different strain components, so their energies add. The common coefficient of the logarithm is

$$K=\frac{\mu b^2}{4\pi(1-\nu)}\left[(1-\nu)\cos^2\alpha+\sin^2\alpha\right]=\frac{\mu b^2(1-\nu\cos^2\alpha)}{4\pi(1-\nu)} .$$

The free surface replaces $R$ by a length of order $h$. Seen from distances much larger than $h$, the line lies at the surface: no circuit inside the solid encloses it and no net force acts, so neither source of a $1/r$ stress remains and the energy is finite. The energy outside the core can then depend on $h$ and $r_0$ only through $h/r_0$. For $r_0\ll h$, increasing $r_0$ by $dr_0$ removes a shell with the energy $K\,dr_0/r_0$. Hence the energy is $K[\ln(h/r_0)+\text{constant}]$.

The constant contains the core energy, which linear elasticity cannot supply. The Matthews-Blakeslee convention measures $h$ in units of $b$ and sets the constant to 1:

$$F_l=K\left[\ln\frac hb+1\right].$$

## (c) Find the equation for the thickness at which the two forces balance.

**Solution.** Setting $F_a=F_l$ gives

$$\frac{2\mu(1+\nu)}{1-\nu}fhb\cos\lambda=\frac{\mu b^2(1-\nu\cos^2\alpha)}{4\pi(1-\nu)}\left[\ln\frac hb+1\right].$$

The factors $\mu$, $1/(1-\nu)$ and one power of $b$ cancel. Division by $2(1+\nu)f\cos\lambda$ leaves

$$h=A\left[\ln\frac hb+1\right],\qquad A=\frac{b(1-\nu\cos^2\alpha)}{8\pi(1+\nu)f\cos\lambda}.$$

The material enters through one length $A$, which is inversely proportional to the misfit, and through $b$.

## (d) Solve this equation in closed form. When are there real solutions?

**Solution.** Let $y=h/A$. The equation says $y=\ln(eh/b)=\ln(eAy/b)$. Exponentiation gives $e^y=eAy/b$, and therefore

$$-y\,e^{-y}=-\frac{b}{eA}.$$

The Lambert function is defined by $W(z)e^{W(z)}=z$. Thus $-y=W(-b/(eA))$, and

$$h=-A\,W_k\!\left(-\frac{b}{eA}\right).$$

To see which branches $k$ are real, consider $we^w$ for real $w$. Its derivative $(1+w)e^w$ vanishes at $w=-1$, where the function has its minimum $-1/e$. It falls from 0 to $-1/e$ as $w$ runs from $-\infty$ to $-1$, and rises back to 0 as $w$ runs from $-1$ to 0. For $-1/e<z<0$ there are therefore two real values: $W_{-1}<-1$ and $-1<W_0<0$.

Here $z=-b/(eA)$ is negative, and $z\ge-1/e$ means $A\ge b$. Since $A\propto1/f$, real solutions require

$$f\le f_{\max}=\frac{1-\nu\cos^2\alpha}{8\pi(1+\nu)\cos\lambda}.$$

At equality both solutions are $h=b$. Above $f_{\max}$ the misfit force exceeds the line force at every thickness. This is a limit of the equation, since a continuum theory is not reliable for a film one Burgers length thick.

## (e) Which root is the critical thickness?

**Solution.** Take $f<f_{\max}$. The net force on the threading arm is

$$F_a-F_l=\frac{F_a}{h}\,g(h),\qquad g(h)=h-A\left[\ln\frac hb+1\right],$$

where $F_a/h$ is a positive constant. The derivative $g'(h)=1-A/h$ is negative for $h<A$ and positive for $h>A$. The function thus has one minimum, at $h=A$, with a root on either side. Because $h/A=-W$, the root from $W_0$ lies below $A$ and the root from $W_{-1}$ lies above it.

As the film thickens, the net force changes from positive to negative at the $W_0$ root, and from negative to positive at the $W_{-1}$ root. Critical thickness means the onset of a force that extends the misfit line. That onset is

$$h_c=-A\,W_{-1}\!\left(-\frac{b}{eA}\right).$$

The other root also lies where the model has no meaning. From $y=\ln(eh/b)$ we have $h=b\,e^{y-1}$. On the $W_0$ branch $0<y<1$, so $b/e<h<b$ for every misfit below $f_{\max}$. The apparent driving force below this root arises because the logarithm makes the line energy small, and below $b/e$ even negative, at thicknesses where the far-field form does not apply. On the $W_{-1}$ branch $y>1$ and $h>b$. A continuum estimate requires $h_c\gg b$. Even then the core constant matters: changing the 1 in the line energy by a small amount $c$ changes $h_c$ by the fraction $c/\ln(h_c/b)$, which falls only slowly with thickness.

## (f) How do the roots respond to the misfit, and can $h_c$ be found by iteration?

**Solution.** From $h=Ay$ and $y=\ln(eh/b)$,

$$d\ln h=d\ln A+\frac{dy}{y},\qquad dy=d\ln h .$$

With $d\ln A=-d\ln f$ and $y=-W$ this becomes

$$\frac{d\ln h}{d\ln f}=-\frac{y}{y-1}=-\frac{W}{1+W}.$$

On the $W_{-1}$ branch $y>1$ and the derivative is below $-1$: the critical thickness falls faster than $1/f$. On the $W_0$ branch it is positive, so that root would rise with misfit, contrary to what a critical thickness should do.

For $f\to0$, the $W_0$ branch has $y\to0$ and $h\to b/e$. On the $W_{-1}$ branch $y\to\infty$, so $h_c$ diverges, as it must when there is no strain to relieve.

Near the other limit write $A/b=1+\delta$ with small $\delta=f_{\max}/f-1$. The logarithm of $e^y=eAy/b$ is $y-1-\ln y=\ln(A/b)$. With $y=1+\eta$ the left side is $\eta^2/2$ to leading order, and the right side is $\delta$. Hence

$$\frac hA\approx1\pm\sqrt{2\delta},$$

with the upper sign for $W_{-1}$. The roots merge as a square root, and the sensitivity diverges there.

Without a Lambert function at hand, one can iterate $h_{n+1}=A[\ln(h_n/b)+1]$. The right side increases with $h_n$ and equals $h_n-g(h_n)$. Between the roots $g<0$, so the sequence rises towards $h_c$; above $h_c$ it falls towards $h_c$. Any start above the $W_0$ root therefore converges to the critical thickness. A start below that root moves downwards and away from it.

## (g) Evaluate $h_c$ for Si$_{0.8}$Ge$_{0.2}$ on Si(001), and size the neglected effects.

**Solution.** Use rough lattice constants of 0.543 nm for Si and 0.566 nm for Ge, with linear interpolation for the alloy. The film constant is then 0.5476 nm, and $f=0.0046/0.5476=0.840\,\%$. For 60° dislocations $\cos\alpha=\cos\lambda=1/2$ and $b=0.543/\sqrt2=0.384$ nm. With $\nu=0.28$,

$$A=\frac{0.384\times0.93}{8\pi\times1.28\times0.00840\times0.5}\ \text{nm}=2.643\ \text{nm}.$$

The argument of $W$ is $-0.384/(2.718\times2.643)=-0.05345$. Numerical evaluation gives $W_{-1}=-4.414$ and $W_0=-0.0566$, so

$$h_c=2.643\times4.414\ \text{nm}=11.7\ \text{nm}.$$

The rejected root is 0.15 nm, or $0.39\,b$, whereas $h_c$ is about $30\,b$. Iteration from $h=A$ comes within 0.001 nm of $h_c$ in 7 steps.

With a rough $\mu=65$ GPa, $K=0.985$ nN, and both forces are 4.35 nN at $h_c$. The net force is $-1.49$ nN at half this thickness and $+3.66$ nN at twice it. The sensitivity is $-4.414/3.414=-1.29$, so a misfit 1 % larger lowers $h_c$ by about 1.3 %. Other compositions, with the same $b$ and $\nu$, give:

| Ge fraction | $f$ (%) | $h_c$ (nm) |
|---|---:|---:|
| 0.1 | 0.422 | 27.8 |
| 0.3 | 1.255 | 6.9 |
| 0.5 | 2.074 | 3.4 |
| 1.0 | 4.064 | 1.1 |

The last value is only about $3b$ and should be read as an order of magnitude; the model also assumes a flat film, whereas Ge-rich films tend to roughen, and pure Ge on Si(001) forms islands after about three monolayers, before this thickness is reached. Linear interpolation overestimates the alloy misfit: measured lattice constants follow roughly $0.5431+0.0200x+0.0027x^2$ nm for Ge fraction $x$, which gives $f=0.751\,\%$ and $h_c=13.5$ nm at $x=0.2$, and 32.5 nm in place of 27.8 nm at $x=0.1$. The equation loses its real roots at $f_{\max}=5.78\,\%$.

**Core and step energy.** If $\ln(h/b)+1$ is replaced by $\ln(\beta h/b)$, the steps of part (d) with $\beta$ in place of $e$ give $h_c=-A\,W_{-1}(-b/(\beta A))$. For $\beta=1$ and 4 this is 8.0 and 13.0 nm. Glide may also create a surface step of height $a_s/2=0.2715$ nm. At a rough surface energy of 1 J/m², its energy per length is 0.27 nN. Adding it to $F_l$ means $\ln\beta=1+0.2715/0.985$, which raises $h_c$ to 12.6 nm. This takes the step area per length as its height; using the width $b\sin\alpha=0.33$ nm exposed on the glide plane gives 12.8 nm, and glide that removes a step of the same energy lowers $h_c$ to 10.7 nm.

**Cubic anisotropy.** Take rough silicon constants $C_{11},C_{12},C_{44}=166,64,80$ GPa. Zero normal stress now gives a biaxial modulus $C_{11}+C_{12}-2C_{12}^2/C_{11}=181$ GPa, against the isotropic $2\mu(1+\nu)/(1-\nu)=231$ GPa. A numerical evaluation of the line-energy coefficient from the cubic stiffness tensor gives 0.944 nN in place of 0.985 nN. Since $A$ is proportional to the line coefficient divided by the modulus, it rises by the factor $(0.9443/0.9850)(231.1/180.7)\approx1.23$, and $h_c$ becomes 15.2 nm.

**Growth temperature.** If Ge expands more than Si by roughly $3\times10^{-6}$ K$^{-1}$, heating from 300 to 823 K adds $0.2\times3\times10^{-6}\times523$ to the strain. Then $f=0.871\,\%$ and $h_c=11.1$ nm.

**Lattice friction.** Consider a film held at $2h_c=23.3$ nm and 823 K, keeping $f=0.840\,\%$ for simplicity (the strain of 0.871 % found above would raise $\tau$ below to 0.36 GPa and $v$ to 0.21 µm/s). The glide plane is inclined to the film normal by $\varphi$ with $\cos\varphi=\sqrt{2/3}$, so the threading arm has length $h/\cos\varphi$. The net force corresponds to the excess shear stress

$$\tau=\frac{(F_a-F_l)\cos\varphi}{bh}=\frac{3.665\times0.8165}{0.384\times23.33}\ \text{GPa}=0.33\ \text{GPa}.$$

Assume the rough glide law $v=v_0(\tau/\mu)^2e^{-Q/k_BT}$, with $v_0=4\times10^{11}$ m/s and $Q=2.25$ eV. It gives $v\approx0.18$ µm/s, or about 11 µm in one minute at constant stress. For $\rho=10^3$ threading dislocations per cm², shared equally between two perpendicular line directions, gliding a distance $L$ relieves the mean strain

$$\tfrac12\rho L b\cos\lambda\approx1\times10^{-8},$$

about one millionth of $f$.

**Comparison with real films.** SiGe films can be grown well beyond the equilibrium threshold and remain strained. The force balance does not give the rate of relaxation, which depends on the glide speed and on the number of dislocations. In the estimate above, a film at twice $h_c$ keeps nearly all its strain for a minute, provided that no new dislocations form. Faster glide alone would change little: with the assumed $\rho$, even $L=10$ cm would relieve a strain of only about $1\times10^{-4}$, or about 1 % of $f$. The value of roughly 12 nm, which the corrections above move between about 8 and 15 nm when taken one at a time, and to about 17 nm when cubic anisotropy and the measured lattice constants are combined, therefore marks where relaxation by the glide of 60° dislocations becomes energetically possible. A film kept below it is stable against this mechanism within the model, which says nothing about relaxation by surface roughening. It is not a lower limit for every kind of misfit line: for pure edge lines, with $\alpha=90^\circ$ and $\lambda=0$, the same equation gives 5.1 nm. A single threading arm gliding on an inclined plane cannot lay down such a line, because the Burgers vector does not lie in that plane. A thicker film depends on its thermal history and on its sources of dislocations.

Numbers in the example were calculated in double precision.
